# Diffusive spreading of a virtual gate on a leaky transistor surface, part 1

(Sections cited here and not found follow in the second part.)

## First half: from a leaky surface to a diffusion equation

**Q.** A metal gate ends at its edge. Why should a GaN transistor, after some time at negative gate bias, behave as if the gate had grown toward the drain?

**A.** Suppose that the semiconductor surface beside the gate conducts slightly. Electrons then leak from the gate metal onto the surface. Their negative charge repels electrons from the channel below, much as a negatively biased metal would. The charged strip is called a virtual gate. When the real gate returns to its on-state voltage, the strip still carries charge, so the channel resistance stays raised for a while. This is one mechanism of current collapse. Traps in the buffer below the channel are another, and they are not treated here.

**Q.** A surface has polarization charge, donors and traps. How can you write an equation for it without knowing them all?

**A.** By following changes. Let $x$ be the distance from the gate edge toward the drain. Before the stress, the surface has some potential $\phi_0(x)$ and some charge per area $\sigma_0(x)$, and no surface current flows. During the stress these become $\phi_0+V$ and $\sigma_0+\sigma$. Poisson's equation is linear, so the equation for $\phi_0$ can be subtracted from the equation for $\phi_0+V$. Every charge that stays fixed, polarization charge included, cancels. What remains links $V(x,t)$ to the added charge $\sigma(x,t)$. This assumes that charge inside the barrier does not change.

**Q.** And what is that link?

**A.** The barrier has thickness $d$ and permittivity $\epsilon_b$. The channel below it is held at fixed potential, so its change of potential is zero. If $V$ varies slowly along $x$ on the scale of $d$, the added field in the barrier is nearly vertical. It equals $V/d$, pointing from surface to channel when $V>0$. Gauss's law at the surface, with the field above neglected for now, gives

$$\sigma=\epsilon_b\frac{V}{d}=CV,\qquad C=\frac{\epsilon_b}{d}.$$

The channel carries the opposite charge, $-CV$ per area. Channel electrons have charge $-q$, so their density changes by $\delta n$ with $-q\,\delta n=-CV$, or $\delta n=CV/q$. A negative $V$ removes channel electrons, as it should.

**Q.** How does the charge move along the surface?

**A.** I assume an ohmic sheet with a constant resistance $R$ per square. A strip of length $\ell$ and width $W$ then has resistance $R\ell/W$. The current per unit width, counted positive toward the drain, is

$$K=-\frac1R\frac{\partial V}{\partial x}.$$

The driving force is, strictly, the gradient of the electrochemical potential. It equals the gradient of $V$ when the surface has so many states that filling them costs little energy. The second half puts a number on that.

Now count the charge between $x$ and $x+\delta x$, per unit width. It changes by what enters minus what leaves:

$$\frac{\partial\sigma}{\partial t}\,\delta x=K(x)-K(x+\delta x)\simeq-\frac{\partial K}{\partial x}\,\delta x .$$

Dividing by $\delta x$, letting it shrink, and inserting $\sigma=CV$ and $K$ gives

$$C\frac{\partial V}{\partial t}=\frac1R\frac{\partial^2V}{\partial x^2}
\quad\Longrightarrow\quad
\frac{\partial V}{\partial t}=D\frac{\partial^2V}{\partial x^2},\qquad D=\frac1{RC}.$$

The two minus signs, one from Ohm's law and one from conservation, cancel. The potential therefore spreads and does not sharpen.

**Q.** In words, the diffusivity is the inverse of sheet resistance times areal capacitance. Could that mean $C/R$?

**A.** The units decide. Sheet resistance is in ohm, since a square has no dimension, and $C$ is in F/m². An ohm times a farad is a second, so $RC$ is in s/m² and $1/(RC)$ is in m²/s, as a diffusivity must be. The ratio $C/R$ has other units. The phrase has to be read as the inverse of the whole product.

The reading also makes sense physically. A more resistive sheet passes less current. A larger capacitance needs more charge for the same change of potential. Both slow the spreading.

**Q.** Is this ordinary diffusion of electrons, then, driven by random thermal motion?

**A.** No. The current here is drift in the field that the surface charge itself produces. Where the charge is dense, the potential is high in magnitude, and the resulting field pushes charge toward the less charged region. Because the potential is locally proportional to the charge, drift takes the mathematical form of diffusion. If the sheet conducts through $n_s$ carriers per area of mobility $\mu_s$, then $1/R=qn_s\mu_s$ and $D=qn_s\mu_s/C$. No temperature appears in this formula except through $n_s$ and $\mu_s$.

**Q.** Could I build the same thing from circuit parts?

**A.** Yes. Cut the surface into cells of length $a$ and width $W$. Each link is a resistor $Ra/W$, and each node has a capacitor $CWa$ to ground. Kirchhoff's current law at node $j$ reads

$$CWa\,\frac{dV_j}{dt}=\frac{V_{j+1}-V_j}{Ra/W}-\frac{V_j-V_{j-1}}{Ra/W}.$$

Dividing by $CWa$, the width cancels:

$$\frac{dV_j}{dt}=\frac{1}{RC}\,\frac{V_{j+1}-2V_j+V_{j-1}}{a^2}.$$

A Taylor expansion turns the last fraction into $\partial^2V/\partial x^2$ plus terms of order $a^2$. The ladder and the continuous sheet agree when the cells are short compared with the length over which $V$ varies.

**Q.** You neglected the field above the surface and took the barrier field as vertical. When is that allowed?

**A.** Take a ripple $V=A\cos kx$ and solve Laplace's equation without those simplifications. Let $z$ point down from the surface, with the channel at $z=d$ and a medium of permittivity $\epsilon_t$ filling the space above. The solutions that match at $z=0$, vanish at the channel and decay upward are

$$\phi=A\cos kx\,\frac{\sinh k(d-z)}{\sinh kd}\quad(0<z<d),\qquad
\phi=A\cos kx\,e^{kz}\quad(z<0).$$

Just below the surface the downward field is $-\partial\phi/\partial z=k\coth(kd)\,V$. Just above it the upward field is $+\partial\phi/\partial z=kV$. Gauss's law adds both outward fluxes:

$$\sigma=C_kV,\qquad C_k=k\left[\epsilon_b\coth(kd)+\epsilon_t\right].$$

Charge conservation is unchanged, and $\partial^2V/\partial x^2=-k^2V$. So $C_k\,dA/dt=-(k^2/R)A$, and the ripple decays at the rate $k^2/(RC_k)$. For small $kd$, $\coth kd\simeq1/(kd)+kd/3$, which gives

$$C_k\simeq\frac{\epsilon_b}{d}\left[1+\frac{\epsilon_t}{\epsilon_b}kd+\frac{(kd)^2}{3}\right].$$

The bracket tends to 1 and the rate tends to $Dk^2$. For large $kd$, $\coth kd\to1$ and the rate becomes $k/[R(\epsilon_b+\epsilon_t)]$. It is then proportional to $k$, not $k^2$, and the motion is no longer diffusive. The diffusion equation is a long-wavelength result.

**Q.** The channel is not a perfect metal either. It has resistance.

**A.** Let its sheet resistance be $R_{ch}$, and let $V_s$ and $V_c$ be the changes of potential of surface and channel. The capacitor between them holds $\pm Cw$ per area, with $w=V_s-V_c$. The conservation laws are

$$C\frac{\partial w}{\partial t}=\frac1R\frac{\partial^2V_s}{\partial x^2},\qquad
-C\frac{\partial w}{\partial t}=\frac1{R_{ch}}\frac{\partial^2V_c}{\partial x^2}.$$

Multiply the first by $R$ and the second by $R_{ch}$, then subtract the second from the first:

$$(R+R_{ch})\,C\,\frac{\partial w}{\partial t}=\frac{\partial^2w}{\partial x^2}.$$

The two resistances add, because the charging current returns through the channel. In the example below, $R_{ch}/R$ is about $4\times10^{-11}$, so the channel serves as ground. This holds as long as the channel conducts. Once it is pinched off, there is no nearby ground plane, and the model does not apply.

**Q.** Let us have the example.

**A.** Take an AlGaN/GaN transistor with rough typical values: barrier 25 nm, relative permittivity 9, channel density $10^{13}$ cm$^{-2}$, channel mobility 1500 cm²/Vs, gate-drain gap 5 µm. For the surface I take $R=10^{13}$ ohm per square. The gate is stepped by $V_0=-3$ V and held there for 10 ms. Then

$$C=\frac{9\times8.854\times10^{-14}\ \mathrm{F/cm}}{25\times10^{-7}\ \mathrm{cm}}=0.319\ \mathrm{\mu F/cm^2},$$

$$D=\frac{1}{10^{13}\times0.319\times10^{-6}}\ \mathrm{cm^2/s}=3.14\times10^{-7}\ \mathrm{cm^2/s}=31.4\ \mathrm{\mu m^2/s}.$$

Removing all channel electrons would take a step of $qn_0/C=5.0$ V, where $n_0$ is the channel density before stress. With 3 V the channel survives everywhere.

**Q.** What does the surface potential look like after the step?

**A.** As long as the drain is too far away to matter, treat the surface as a half-line. The conditions are $V(0,t)=V_0$, $V\to0$ far away, and $V=0$ at the start. Nothing in them sets a length, so $x$ can enter through $x/\sqrt{Dt}$ alone. Try $V=V_0F(\eta)$ with $\eta=x/(2\sqrt{Dt})$. Since $\partial\eta/\partial t=-\eta/(2t)$ and $\partial\eta/\partial x=1/(2\sqrt{Dt})$, the diffusion equation becomes

$$-\frac{\eta}{2t}F'=D\,\frac{F''}{4Dt}\quad\Longrightarrow\quad F''=-2\eta F'.$$

Time has dropped out, which confirms the trial form. Integrating once gives $F'=-B\,e^{-\eta^2}$. The conditions $F(0)=1$ and $F(\infty)=0$ require $B\int_0^\infty e^{-s^2}ds=1$. The square of this integral, taken over a quarter plane in polar coordinates, is $\frac{\pi}{2}\int_0^\infty re^{-r^2}dr=\frac{\pi}{4}$. The integral is therefore $\sqrt\pi/2$ and $B=2/\sqrt\pi$. So

$$V=V_0\,\frac{2}{\sqrt\pi}\int_\eta^\infty e^{-s^2}ds=V_0\,\mathrm{erfc}\!\left(\frac{x}{2\sqrt{Dt}}\right).$$

As a test, a ladder of 400 cells across the 5 µm gap, grounded at the drain end, was solved from Kirchhoff's law. After 10 ms its largest difference from this formula was $7\times10^{-6}$ of $|V_0|$.

**Q.** Diffusion has no sharp front. Where does the virtual gate end?

**A.** You have to choose a level. The point where $V$ has fallen to a fraction $p$ of $V_0$ is

$$x_p=2\sqrt{Dt}\;\mathrm{erfc}^{-1}(p).$$

Each level advances as $\sqrt t$, and the choice of $p$ changes the prefactor. For $p=1/2$ the example gives 0.17 µm after 1 ms and 0.53 µm after 10 ms. Ten times the time carries it $\sqrt{10}\simeq3.2$ times as far. At 10 ms the potential 1 µm from the gate has changed by $-0.62$ V.

**Q.** Does this much charge need a noticeable gate current?

**A.** First find the charge per unit width. Integration by parts gives $\int_0^\infty\mathrm{erfc}\,\eta\,d\eta=\frac{2}{\sqrt\pi}\int_0^\infty\eta e^{-\eta^2}d\eta=\frac1{\sqrt\pi}$. With $dx=2\sqrt{Dt}\,d\eta$,

$$Q=\int_0^\infty CV\,dx=2CV_0\sqrt{\frac{Dt}{\pi}}.$$

The gate supplies this charge, so its surface current per width is

$$K(0,t)=\frac{dQ}{dt}=\frac{Q}{2t}=V_0\sqrt{\frac{C}{\pi Rt}}.$$

At 10 ms, $\sqrt{Dt}=0.56$ µm, $Q=-6.0$ pC/mm and $K(0)=-6.0\ \mathrm{pC/mm}/(20\ \mathrm{ms})=-0.30$ nA/mm. The minus sign means that electrons flow from gate to surface.

**Q.** The current diverges at $t=0$. Something must be wrong there.

**A.** The formula is not valid there. An instantaneous step at a perfectly sharp gate edge is an idealization, and the local capacitor fails as well. The capacitor needs $\sqrt{Dt}$ to exceed $d$ by a good margin, hence $t\gg d^2/D=20$ µs. At 10 ms, a ripple with $k=1/\sqrt{Dt}$ has $kd=25/560=0.045$. The expansion of $C_k$ then says that fringing lengthens the decay time of this ripple by 0.6 % with air above the surface, and by 3.5 % under a thick nitride of relative permittivity 7. These figures are estimates for one typical wavelength. The slope of $V$ jumps at the gate edge, and the shorter ripples in that corner are not described by the model.

## Second half: drain contact, recovery and limits

**Q.** Before going on, remind me what is settled.

**A.** $V(x,t)$ is the change of surface potential at distance $x$ from the gate edge. The surface has sheet resistance $R$ and capacitance $C=\epsilon_b/d$ per area to a conducting channel. The added charge is $CV$ per area, and $V$ diffuses with $D=1/(RC)$. After a gate step $V_0$, on a half-line, $V=V_0\,\mathrm{erfc}[x/(2\sqrt{Dt})]$, and the charge per width is $Q=2CV_0\sqrt{Dt/\pi}$. The example has $V_0=-3$ V, $C=0.319$ µF/cm², $D=31.4$ µm²/s, $d=25$ nm, a gap $L=5$ µm, a channel density $n_0=10^{13}$ cm$^{-2}$ and a stress time $t_s=10$ ms, at which $\sqrt{Dt_s}=0.56$ µm.

**Q.** A real surface ends at the drain. What stops the spreading?

**A.** The drain contact holds its end of the surface at $V=0$. The solution can be built from mirror terms:

$$V=V_0\sum_{n=0}^{\infty}\left[\mathrm{erfc}\frac{2nL+x}{2\sqrt{Dt}}-\mathrm{erfc}\frac{2(n+1)L-x}{2\sqrt{Dt}}\right].$$

Each term is a shifted or reflected copy of a solution, so each solves the diffusion equation. At $x=0$ the second part of term $n$ cancels the first part of term $n+1$, which leaves $\mathrm{erfc}(0)=1$. At $x=L$ both parts have the argument $(2n+1)L/(2\sqrt{Dt})$ and cancel. At $t\to0$ all arguments inside the gap grow without limit, and $V$ vanishes.

At long times the profile becomes the straight line $V_0(1-x/L)$. The deviation from it vanishes at both ends, so it is a sum of terms $\sin(j\pi x/L)$ decaying at rates $Dj^2\pi^2/L^2$. The slowest has the time constant

$$\frac{L^2}{\pi^2D}=\frac{25\ \mathrm{\mu m^2}}{9.87\times31.4\ \mathrm{\mu m^2/s}}=81\ \mathrm{ms}.$$

A stress of 10 ms is well short of that, and the half-line formula serves.

**Q.** Now the gate returns to its old voltage. Does the surface charge decay exponentially?

**A.** Not at first. The gate voltage is the sum of a step $V_0$ at time 0 and a step $-V_0$ at time $t_s$. The equation is linear, so the responses add. At a time $\tau$ after the return,

$$V=V_0\left[\mathrm{erfc}\frac{x}{2\sqrt{D(t_s+\tau)}}-\mathrm{erfc}\frac{x}{2\sqrt{D\tau}}\right].$$

The charge of each response goes as the square root of its age. With $s=\tau/t_s$, the fraction of the charge still present is

$$\frac{\sqrt{t_s+\tau}-\sqrt{\tau}}{\sqrt{t_s}}=\sqrt{1+s}-\sqrt s=\frac{1}{\sqrt{1+s}+\sqrt s}.$$

The last form follows on multiplying and dividing by $\sqrt{1+s}+\sqrt s$. For $s\gg1$ it tends to $1/(2\sqrt s)$, an inverse square root of time.

In the example 41 % of the charge is left after 10 ms and 27 % after 30 ms. An exponential through the first of these points would leave $0.414^3=7\,\%$ at 30 ms. The drain is beginning to be felt by then: the grounded gap holds 26.6 % of the charge, where the half-line formula gives 26.8 %. The slowest mode already carries 97 % of the charge at 30 ms. Beyond about 40 ms the decay is close to exponential, with the time constant 81 ms. In this example the drain therefore cuts the recovery short before the inverse-square-root tail is reached.

The surface potential spreads from the gate by a diffusion equation with $D=1/(RC)$, and after the gate returns the charge at first decays non-exponentially, until the grounded drain makes the decay close to exponential. What remains is to check the inverse-square-root tail on the ladder, to find the rise in on-resistance, and to test the model's assumptions about traps, leakage, constant $R$, temperature and a conducting channel.
